# Trapped Charge in an Exponential Band Tail as a Hypergeometric Function: a numerical check

```python
"""Equilibrium electron density in a semi-infinite exponential band tail.

Result under test:
    n_t = N_t * F(eta, theta),  F = 2F1(1, theta; 1 + theta; -exp(-eta))
for tail states g(E) = g_t exp((E - Ec)/E_t), E <= Ec, with Fermi occupation.
    N_t   = g_t E_t          total density of tail states
    theta = kT / E_t         thermal energy over tail energy
    eta   = (E_F - Ec) / kT  reduced Fermi level
Energies are in eV and measured from Ec; densities are in cm^-3.
Also tested: a stable algorithm, limits, Newton derivative, first integral
over eta, a tail of finite depth, and the field from Poisson's equation.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit, hyp2f1, ai_zeros

mp.mp.dps = 30
NODES, WEIGHTS = np.polynomial.legendre.leggauss(20)


def panel_rule(lower, upper, width):
    """Composite Gauss-Legendre points and weights."""
    count = max(1, math.ceil((upper - lower) / width))
    edges = np.linspace(lower, upper, count + 1)
    half = 0.5 * (edges[1] - edges[0])
    middle = 0.5 * (edges[1:] + edges[:-1])
    points = (middle[:, None] + half * NODES[None, :]).ravel()
    return points, np.tile(half * WEIGHTS, count)


def integrate_tail(g_edge, e_tail, kt, e_fermi, occupation=expit, depth=None):
    """Energy integral of g(E) times occupation((E_F - E)/kT)."""
    bottom = min(0.0, e_fermi) - 40 * e_tail if depth is None else -depth
    energy, weight = panel_rule(bottom, 0.0, min(kt, e_tail))
    states = g_edge * np.exp(energy / e_tail)
    return float(np.sum(weight * states * occupation((e_fermi - energy) / kt)))


def factor_by_quadrature(eta, theta, occupation=expit):
    """n_t/N_t from the definition, with kT = 1 and E_t = 1/theta."""
    return integrate_tail(theta, 1 / theta, 1.0, eta, occupation)


def tail_factor(eta, theta):
    """Stable double-precision F(eta, theta), also at integer theta."""
    if eta >= -1:
        empty = expit(-eta)
        term = total = 1.0
        n = 0
        while term > 1e-17 * total:
            n += 1
            term *= n * empty / (n + theta)
            total += term
        return float(expit(eta) * total)
    m = round(theta)
    delta = theta - m
    total = sum((-1) ** k * theta * math.exp(k * eta) / (k - theta)
                for k in range(1, 61) if k != m)
    if m == 0:
        return total + (math.pi * theta / math.sin(math.pi * theta)
                        * math.exp(theta * eta))
    if delta == 0:
        bracket = eta
    else:
        cosecant = math.pi / math.sin(math.pi * delta)
        if abs(delta) < 1e-2:
            remainder = (math.pi**2 * delta / 6
                         + 7 * math.pi**4 * delta**3 / 360
                         + 31 * math.pi**6 * delta**5 / 15120)
        else:
            remainder = cosecant - 1 / delta
        bracket = cosecant * math.expm1(delta * eta) + remainder
    return total + (-1) ** m * theta * math.exp(m * eta) * bracket


def tail_derivative(eta, theta):
    """dF/deta without loss of digits at large positive eta."""
    filled, empty = float(expit(eta)), float(expit(-eta))
    if eta < -1:
        return theta * (tail_factor(eta, theta) - filled)
    return (theta * filled * empty / (1 + theta)
            * float(hyp2f1(1, 2, 2 + theta, empty)))


def tail_first_integral(eta, theta):
    """Integral of F from minus infinity to eta."""
    return tail_factor(eta, theta) / theta + float(np.logaddexp(0, eta))


def fermi_integral(order, eta):
    """Normalized Fermi-Dirac integral (tends to exp(eta) when dilute)."""
    top = math.sqrt(50 + max(0.0, eta))
    value = quad(lambda y: 2 * y ** (2 * order + 1) * expit(eta - y * y),
                 0, top, epsabs=0, epsrel=1e-9, limit=200)[0]
    return value / math.gamma(order + 1)


def relative_error(value, reference):
    return abs(float(value) / float(reference) - 1)


# ---- rough parameters in the regime of amorphous In-Ga-Zn-O ----
temperature = 300.0
g_t, e_t, gap = 5e19, 0.040, 3.1
mass_ratio, permittivity = 0.34, 10.0
e_f = -0.10
k_ev = const.k / const.e
kT = k_ev * temperature
theta0, eta0, N_t = kT / e_t, e_f / kT, g_t * e_t
N_c = 2e-6 * (2 * math.pi * mass_ratio * const.m_e * const.k * temperature
              / const.h**2) ** 1.5
eps = permittivity * const.epsilon_0 * 1e-2  # F/cm

# ---- closed form and stable algorithm against the defining integral ----
worst_closed = worst_stable = 0.0
for theta in (0.2, 0.5, theta0, 1.0, 1 + 1e-6, 1.5, 2.0, 3.7):
    for eta in (-30.0, -8.0, -1.5, -1.0, -0.5, 0.0, 3.0, 20.0):
        direct = factor_by_quadrature(eta, theta)
        closed = mp.hyp2f1(1, mp.mpf(theta), 1 + mp.mpf(theta),
                           -mp.exp(-mp.mpf(eta)))
        worst_closed = max(worst_closed, relative_error(closed, direct))
        worst_stable = max(worst_stable,
                           relative_error(tail_factor(eta, theta), direct))
assert worst_closed < 1e-11
assert worst_stable < 1e-11

# ---- special case and deep limits ----
theta_one = math.exp(-2) * math.log1p(math.exp(2))
assert relative_error(theta_one, factor_by_quadrature(-2.0, 1.0)) < 1e-11
theta_narrow = kT / 0.013
prefactor = math.pi * theta0 / math.sin(math.pi * theta0)
prefactor_narrow = theta_narrow / (theta_narrow - 1)
assert relative_error(prefactor * math.exp(-60 * theta0),
                      factor_by_quadrature(-60.0, theta0)) < 1e-7
assert relative_error(prefactor_narrow * math.exp(-60),
                      factor_by_quadrature(-60.0, theta_narrow)) < 1e-7

# ---- naive connection formula loses digits near theta = 1 ----
near = 1 + 1e-6
naive = (math.pi * near / math.sin(math.pi * near) * math.exp(-4 * near)
         + sum((-1) ** k * near * math.exp(-4 * k) / (k - near)
               for k in range(1, 40)))
near_reference = factor_by_quadrature(-4.0, near)
naive_error = relative_error(naive, near_reference)
stable_error = relative_error(tail_factor(-4.0, near), near_reference)
assert naive_error > 1e-9 and stable_error < 1e-11

# ---- Newton derivative: finite difference, then the large-eta case ----
for theta in (theta0, 1.0, theta_narrow):
    for eta in (-6.0, -0.5, 2.0):
        step = 1e-3
        difference = (factor_by_quadrature(eta + step, theta)
                      - factor_by_quadrature(eta - step, theta)) / (2 * step)
        simple = theta * (factor_by_quadrature(eta, theta) - expit(eta))
        assert relative_error(simple, difference) < 2e-6
        assert relative_error(tail_derivative(eta, theta), difference) < 2e-6
eta_high = 38.0
slope_high = factor_by_quadrature(eta_high, theta0,
                                  lambda x: expit(x) * expit(-x))
slope_naive = theta0 * (tail_factor(eta_high, theta0) - expit(eta_high))
slope_naive_error = abs(slope_naive / slope_high - 1)
slope_stable_error = relative_error(tail_derivative(eta_high, theta0),
                                    slope_high)
assert slope_naive_error > 0.5 and slope_stable_error < 1e-11

# ---- first integral over the reduced Fermi level ----
for theta in (theta0, theta_narrow):
    for eta in (eta0, 2.0):
        points, weights = panel_rule(-45 / min(1, theta), eta, 2.0)
        summed = sum(w * factor_by_quadrature(x, theta)
                     for x, w in zip(points, weights))
        assert relative_error(tail_first_integral(eta, theta), summed) < 1e-9

# ---- finite depth and site degeneracy ----
depth = 0.15
finite = N_t * (tail_factor(eta0, theta0) - math.exp(-depth / e_t)
                * tail_factor(eta0 + depth / kT, theta0))
assert relative_error(finite, integrate_tail(g_t, e_t, kT, e_f,
                                             depth=depth)) < 1e-11
n_spin = N_t * tail_factor(eta0 + math.log(2), theta0)
n_spin_direct = integrate_tail(g_t, e_t, kT, e_f,
                               lambda x: 1 / (1 + 0.5 * np.exp(-x)))
assert relative_error(n_spin, n_spin_direct) < 1e-11

# ---- worked example ----
F0 = tail_factor(eta0, theta0)
n_t = N_t * F0
n_direct = integrate_tail(g_t, e_t, kT, e_f)
assert relative_error(n_t, n_direct) < 1e-11
n_free = N_c * fermi_integral(0.5, eta0)
trap_slope = N_t * tail_derivative(eta0, theta0) / kT
free_slope = N_c * fermi_integral(-0.5, eta0) / kT
screening_nm = 1e7 * math.sqrt(eps / (const.e * (trap_slope + free_slope)))
trap_integral = N_t * tail_first_integral(eta0, theta0)
charge_integral = trap_integral + N_c * fermi_integral(1.5, eta0)
field = math.sqrt(2 * const.e * kT * charge_integral / eps)  # V/cm


# Poisson's equation from a nearly empty, field-free point to the surface.
# Length unit: sqrt(eps kT / (e^2 N_t)). The start at finite eta leaves out
# about exp(-10 theta) of the charge integral, which sets the tolerance.
def poisson(_, state):
    density = (factor_by_quadrature(state[0], theta0)
               + N_c / N_t * fermi_integral(0.5, state[0]))
    return [state[1], density]


def surface(_, state):
    return state[0] - eta0


surface.terminal, surface.direction = True, 1
path = solve_ivp(poisson, (0, 3000), [-14.0, 0.0], events=surface,
                 rtol=1e-7, atol=1e-9)
assert len(path.t_events[0]) == 1
field_unit = math.sqrt(const.e * kT * N_t / eps)
field_ode = path.y_events[0][0][1] * field_unit
assert relative_error(field_ode, field) < 3e-3

# ---- sizes of neglected effects ----
gap_share = (math.exp(-gap / e_t) * tail_factor(eta0 + gap / kT, theta0) / F0)
g_deep, e_deep = 1e16, 0.30


def deep_density(fermi):
    return integrate_tail(g_deep, e_deep, kT, fermi, depth=gap)


boltzmann_excess = N_c * math.exp(eta0) / n_free - 1
field_si = field * 100
confinement = (-ai_zeros(1)[0][0]
               * (const.hbar**2 / (2 * mass_ratio * const.m_e)) ** (1 / 3)
               * (const.e * field_si) ** (2 / 3) / const.e)
oxide_field = field * permittivity / 3.9 * 1e-6

print("Rough parameters, amorphous In-Ga-Zn-O regime")
print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"g_t = {g_t:.2e} cm^-3 eV^-1, E_t = {e_t:.3f} eV")
print(f"gap = {gap:.1f} eV, mass = {mass_ratio:.2f} m_e")
print(f"relative permittivity = {permittivity:.1f}")
print(f"N_t = {N_t:.3e} cm^-3, N_c = {N_c:.3e} cm^-3")
print(f"E_F - Ec = {e_f:.2f} eV")
print(f"theta = {theta0:.5f}, eta = {eta0:.5f}")
print(f"argument -exp(-eta) = {-math.exp(-eta0):.4f}")
print(f"F = {F0:.6f}")
print(f"n_t closed form = {n_t:.5e} cm^-3")
print(f"n_t quadrature = {n_direct:.5e} cm^-3")
print(f"n_free = {n_free:.4e} cm^-3")
print(f"free share of electrons = {n_free / (n_free + n_t):.4f}")
print(f"zero-temperature step estimate = {N_t * math.exp(e_f / e_t):.4e} cm^-3")
print(f"prefactor pi theta/sin(pi theta) = {prefactor:.4f}")
print(f"leading deep law = {N_t * prefactor * math.exp(theta0 * eta0):.4e} cm^-3")
print(f"dn_t/dE_F = {trap_slope:.4e} cm^-3 eV^-1")
print(f"dn_free/dE_F = {free_slope:.4e} cm^-3 eV^-1")
print(f"screening length = {screening_nm:.3f} nm")
print(f"trap first integral = {trap_integral:.4e} cm^-3")
print(f"total first integral = {charge_integral:.4e} cm^-3")
print(f"surface field, formula = {field * 1e-6:.5f} MV/cm")
print(f"surface field, Poisson run = {field_ode * 1e-6:.5f} MV/cm")
print("E_F-Ec (eV), n_t, n_free, deep acceptors (cm^-3):")
for level in (-0.4, -0.3, -0.2, -0.1, 0.0):
    print(f"  {level:.1f}  {N_t * tail_factor(level / kT, theta0):.3e}"
          f"  {N_c * fermi_integral(0.5, level / kT):.3e}"
          f"  {deep_density(level):.3e}")
print(f"13 meV tail, same N_t: theta = {theta_narrow:.4f}")
print(f"  n_t = {N_t * tail_factor(eta0, theta_narrow):.4e} cm^-3")
print(f"  leading law = {N_t * prefactor_narrow * math.exp(eta0):.4e} cm^-3")
print("Numerics")
print(f"largest rel. error, closed form = {worst_closed:.1e}")
print(f"largest rel. error, stable code = {worst_stable:.1e}")
print(f"theta-1=1e-6, eta=-4: naive rel. error = {naive_error:.1e}")
print(f"  stable rel. error = {stable_error:.1e}")
print(f"eta = {eta_high:.0f}: naive derivative rel. error = "
      f"{slope_naive_error:.1e}")
print(f"  stable derivative rel. error = {slope_stable_error:.1e}")
print("Neglected effects at E_F - Ec = -0.10 eV")
print(f"share of n_t from below the gap = {gap_share:.2e}")
print(f"site degeneracy 2: n_t factor = {n_spin / n_t:.4f}")
print(f"deep acceptors: {g_deep:.0e} cm^-3 eV^-1, {e_deep:.2f} eV")
print(f"  deep/tail density = {deep_density(e_f) / n_t:.4f}")
print(f"Boltzmann excess in n_free = {100 * boltzmann_excess:.3f} %")
for hot in (350.0, 400.0):
    hot_kt = k_ev * hot
    hot_n = N_t * tail_factor(e_f / hot_kt, hot_kt / e_t)
    print(f"n_t at {hot:.0f} K, same E_F = {hot_n:.4e} cm^-3")
print(f"crossover temperature E_t/k = {e_t / k_ev:.1f} K")
print(f"triangular-well ground level = {confinement:.4f} eV")
print(f"potential drop over 1 nm = {field * 1e-7:.5f} eV")
print(f"SiO2 gate field = {oxide_field:.4f} MV/cm (breakdown roughly 10)")

print("OK")
```

Printed output:

```
Rough parameters, amorphous In-Ga-Zn-O regime
T = 300 K, kT = 0.02585 eV
g_t = 5.00e+19 cm^-3 eV^-1, E_t = 0.040 eV
gap = 3.1 eV, mass = 0.34 m_e
relative permittivity = 10.0
N_t = 2.000e+18 cm^-3, N_c = 4.975e+18 cm^-3
E_F - Ec = -0.10 eV
theta = 0.64630, eta = -3.86817
argument -exp(-eta) = -47.8549
F = 0.147988
n_t closed form = 2.95976e+17 cm^-3
n_t quadrature = 2.95976e+17 cm^-3
n_free = 1.0320e+17 cm^-3
free share of electrons = 0.2585
zero-temperature step estimate = 1.6417e+17 cm^-3
prefactor pi theta/sin(pi theta) = 2.2655
leading deep law = 3.7193e+17 cm^-3
dn_t/dE_F = 6.3760e+18 cm^-3 eV^-1
dn_free/dE_F = 3.9629e+18 cm^-3 eV^-1
screening length = 7.311 nm
trap first integral = 4.9932e+17 cm^-3
total first integral = 6.0289e+17 cm^-3
surface field, formula = 0.07510 MV/cm
surface field, Poisson run = 0.07505 MV/cm
E_F-Ec (eV), n_t, n_free, deep acceptors (cm^-3):
  -0.4  2.050e+14  9.486e+11  8.004e+14
  -0.3  2.473e+15  4.540e+13  1.117e+15
  -0.2  2.893e+16  2.172e+15  1.559e+15
  -0.1  2.960e+17  1.032e+17  2.170e+15
  0.0  1.503e+18  3.807e+18  2.837e+15
13 meV tail, same N_t: theta = 1.9886
  n_t = 7.7130e+16 cm^-3
  leading law = 8.4067e+16 cm^-3
Numerics
largest rel. error, closed form = 8.7e-15
largest rel. error, stable code = 8.7e-15
theta-1=1e-6, eta=-4: naive rel. error = 2.5e-05
  stable rel. error = 0.0e+00
eta = 38: naive derivative rel. error = 1.0e+00
  stable derivative rel. error = 7.8e-15
Neglected effects at E_F - Ec = -0.10 eV
share of n_t from below the gap = 1.49e-33
site degeneracy 2: n_t factor = 1.4563
deep acceptors: 1e+16 cm^-3 eV^-1, 0.30 eV
  deep/tail density = 0.0073
Boltzmann excess in n_free = 0.736 %
n_t at 350 K, same E_F = 3.3599e+17 cm^-3
n_t at 400 K, same E_F = 3.7544e+17 cm^-3
crossover temperature E_t/k = 464.2 K
triangular-well ground level = 0.0432 eV
potential drop over 1 nm = 0.00751 eV
SiO2 gate field = 0.1926 MV/cm (breakdown roughly 10)
OK
```
